**Phonon drag in lightly doped n-type silicon: numerical check**

The program tests $S_{\rm drag}=-(1/3enV)\sum_q C_q\Gamma_q\tau_q$, where $n$ is the electron density, $V$ the volume, $C_q$ the heat capacity of a phonon mode, $\Gamma_q$ its net absorption rate by electrons and $\tau_q$ its total lifetime. It asserts that the closed form of $\Gamma_q$ agrees with a direct momentum-space integral at two wavenumbers. It also asserts that the drag, friction and diffusion formulas agree with a discretized inelastic electron collision operator, the drag and diffusion parts in the limit of a constant electron relaxation rate. The Seebeck and Peltier routes must give the same drag for electrons scattered by longitudinal phonons alone; both give −2.908 mV/K. Further assertions cover donor neutrality, independence of electron density in light doping, and a drag peak inside the scanned temperature range. For a 0.5 mm wafer with 10¹⁵ donors per cm³ at 80 K, the output shows −2.68 mV/K from drag and −0.95 mV/K from diffusion. The phonon lifetime is a round model parameter, so these values illustrate a magnitude and do not predict a measurement.

## Program and output

```python
# Phonon drag in lightly doped n-type silicon (isotropic model, SI units inside).
# Result under test:  S_drag = -(1/(3 e n)) * sum_q C_q Gamma_q tau_q
#   C_q     heat capacity of one LA phonon mode, omega = v q
#   Gamma_q net rate at which electrons absorb that phonon
#   tau_q   total phonon lifetime, 1/tau_q = lattice rate + v/L + Gamma_q
#   n       electron density; field E = S grad T at zero current
# Equivalent form: S_drag = -v^2 <tau> / (T mu_ep), mu_ep = phonon-limited mobility
# of a drifting Maxwellian. An inelastic electron collision operator is the check.
import numpy as np
from scipy import constants as const

hbar, kB, e, me = const.hbar, const.k, const.e, const.m_e
pi = np.pi
mass = 0.32 * me            # rough density-of-states mass of one valley
speed = 9000.0              # rough LA sound speed, m/s
rho = 2330.0                # mass density, kg/m^3
Xi = 9.0 * e                # rough effective deformation potential, J
rate_ref, q_ref, T_ref = 2.0e8, 0.5e9, 80.0   # model lattice rate at q_ref, T_ref
L_wafer = 0.5e-3
N_donor, E_donor = 1e21, 0.045 * e
eps = 11.7 * const.epsilon_0
T0 = 80.0


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def band_density(T):
    return 12 * (mass * kB * T / (2 * pi * hbar**2))**1.5


def carriers(T):
    n1 = 0.5 * band_density(T) * np.exp(-E_donor / (kB * T))
    return 2 * N_donor / (1 + np.sqrt(1 + 4 * N_donor / n1))


def absorb_rate(q, T, n, m=mass, v=speed, xi=Xi):
    return (xi**2 * n / (rho * v * hbar) * np.sqrt(2 * pi * m / (kB * T))
            * np.sinh(hbar * v * q / (2 * kB * T))
            * np.exp(-(hbar**2 * q**2 / (8 * m) + m * v**2 / 2) / (kB * T)))


def lattice_rate(q, T, L=L_wafer, v=speed):
    return rate_ref * (q / q_ref)**2 * (T / T_ref)**3 + v / L


def mode_heat(q, T, v=speed):
    y = hbar * v * q / (2 * kB * T)
    return kB * (y / np.sinh(y))**2


def q_grid(T):
    return gauss(0.0, 24 * np.sqrt(2 * mass * kB * T) / hbar, 800)


def drag_density(T, n, L=L_wafer, v=speed, xi=Xi):
    q, w = q_grid(T)
    gam = absorb_rate(q, T, n, v=v, xi=xi)
    tau = 1 / (lattice_rate(q, T, L, v) + gam)
    return q, w * q**2 / (2 * pi**2) * mode_heat(q, T, v) * gam * tau / (3 * e * n)


def drag(T, n, L=L_wafer, v=speed, xi=Xi):
    return -drag_density(T, n, L, v, xi)[1].sum()


n0 = carriers(T0)
kT = kB * T0
k_th = np.sqrt(2 * mass * kT) / hbar

# Donor neutrality checked from the occupation of the donor level.
chem = kT * np.log(n0 / band_density(T0))
ionized = N_donor / (1 + 2 * np.exp((chem + E_donor) / kT))
assert abs(ionized / n0 - 1) < 1e-8

# Absorption rate from its definition: k-space integral with a broadened delta.
kk, wk = gauss(0.0, 6 * k_th, 300)
cc, wc = gauss(-1.0, 1.0, 1200)
width = 0.03 * kT
for q_test in (0.25e9, 0.5e9):
    gain = hbar**2 * (kk[:, None] * q_test * cc / mass + q_test**2 / (2 * mass))
    occ = n0 / 2 * (2 * pi * hbar**2 / (mass * kT))**1.5 * np.exp(-(kk / k_th)**2)
    delta = np.exp(-0.5 * ((gain - hbar * speed * q_test) / width)**2)
    delta /= width * np.sqrt(2 * pi)
    inner = (-np.expm1(-gain / kT) * delta) @ wc
    total = 2 * np.sum(wk * kk**2 * occ * inner) / (4 * pi**2)
    direct = 2 * pi / hbar * Xi**2 * hbar * q_test / (2 * rho * speed) * total
    assert abs(direct / absorb_rate(q_test, T0, n0) - 1) < 4e-3

# Electron collision operator. Occupation f0*(1 + cos(angle) g(k)).
# For given k and k' energy conservation fixes q and the scattering angle.
k_s = mass * speed / hbar
half_cells = 30
h = 2 * k_s / (half_cells + 0.5)   # cell edges match the scattering cutoff
k = (np.arange(int(5.5 * k_th / h)) + 0.5) * h
K, P = k[:, None], k[None, :]
dist = np.abs(K - P)
Q = dist * (K + P) / (2 * k_s)
allowed = (Q > 0) & (dist <= Q) & (Q <= K + P)
Q = np.where(allowed, Q, q_ref)
cosine = (K**2 + P**2 - Q**2) / (2 * K * P)
x = hbar * speed * Q / kT
bose = 1 / np.expm1(x)
sign = np.where(P > K, 1.0, -1.0)
base = Xi**2 * P * Q**2 / (4 * pi * rho * hbar * speed**2 * K) * allowed * h
rates = base * np.where(P > K, bose, bose + 1)
collision = rates * cosine - np.diag(rates.sum(axis=1))
f0 = np.exp(-(k / k_th)**2)
tau_pair = 1 / (lattice_rate(Q, T0) + absorb_rate(Q, T0, n0))
push = -tau_pair * speed * bose * (bose + 1) * x / T0
drive_drag = np.sum(base * np.expm1(-sign * x) * push * sign
                    * (P * cosine - K) / Q, axis=1)
drive_force = hbar * k / (mass * kT)
energy = hbar**2 * k**2 / (2 * mass)
drive_diff = -hbar * k / mass * (energy - chem) / (kT * T0)


def kinetic(extra_rate):
    matrix = np.diag(extra_rate * np.ones_like(k)) - collision
    g = np.linalg.solve(matrix, np.array([drive_force, drive_drag, drive_diff]).T)
    cur = (k**3 * f0) @ g
    mobility = e * hbar / (3 * mass) * cur[0] / np.sum(k**2 * f0)
    return cur[1] / (e * cur[0]), cur[2] / (e * cur[0]), mobility, g[:, 0]


S_drag = drag(T0, n0)
S_diff = -kB / e * (2.5 + np.log(band_density(T0) / n0))
S_const, S_diff_const, _, _ = kinetic(1e16)
assert abs(S_const / S_drag - 1) < 0.01          # finite k-grid
assert abs(S_diff_const / S_diff - 1) < 2e-3

# Friction of a drifting Maxwellian: phonon sum against collision operator.
q, w = q_grid(T0)
gam = absorb_rate(q, T0, n0)
tau = 1 / (lattice_rate(q, T0) + gam)
slope = mode_heat(q, T0) * T0 / (hbar * speed * q)**2
fr_weight = w * q**2 / (2 * pi**2) * hbar**2 * q**2 * gam * slope
friction = fr_weight.sum() / (3 * n0 * mass)
friction_op = -np.sum(k**3 * f0 * (collision @ k)) / np.sum(k**4 * f0)
assert abs(friction_op / friction - 1) < 0.01    # finite k-grid
mu_ep = e / (mass * friction)
tau_mean = np.sum(fr_weight * tau) / fr_weight.sum()
S_short = -speed**2 * tau_mean * mass * friction_op / (e * T0)
assert abs(S_short / S_drag - 1) < 0.01

# Reverse process: field-driven electrons emit phonons that carry heat.
S_LA, S_diff_LA, mu_LA, g = kinetic(0.0)
G, GP = g[:, None], g[None, :]
emitted = base * (P < K) * (bose + 1) * hbar * speed**2 * Q * tau_pair
emitted = emitted * (G * (K - P * cosine) - GP * (K * cosine - P)) / Q
heat = np.sum(k**2 * f0 * emitted.sum(axis=1))
flow = np.sum(k**2 * f0 * hbar * k / mass * g)
S_peltier = -heat / (flow * e * T0)
assert abs(S_peltier / S_LA - 1) < 1e-6

# Ionized donors: golden-rule momentum loss from screened Coulomb potentials.
debye = np.sqrt(eps * kT / (n0 * e**2))
u, wu = gauss(0.0, 1.0, 300)
qi = 2 * k[:, None] * u
coul = e**2 / (eps * (qi**2 + debye**-2))
imp_rate = n0 * mass / (4 * pi * hbar**3 * k**3) * ((qi**3 * coul**2) @ wu) * 2 * k
S_imp, S_diff_imp, mu_imp, _ = kinetic(imp_rate)

# Light-doping limit: drag does not depend on electron density.
assert abs(drag(T0, 1e20) / drag(T0, 1e19) - 1) < 0.01

# Which phonons matter.
qd, part = drag_density(T0, n0)
cum = np.cumsum(part) / part.sum()
q50, q90 = np.interp([0.5, 0.9], cum, qd)
q_debye = (6 * pi**2 * 5.0e28)**(1 / 3)
qa, wa = gauss(0.0, q_debye, 1000)
qb, wb = gauss(0.0, q90, 300)
heat_share = (np.sum(wb * qb**2 * mode_heat(qb, T0))
              / np.sum(wa * qa**2 * mode_heat(qa, T0)))
q_heat = qa[np.argmax(qa**2 * mode_heat(qa, T0))]
tau50 = 1 / (lattice_rate(q50, T0) + absorb_rate(q50, T0, n0))
tau_heat = 1 / (lattice_rate(q_heat, T0) + absorb_rate(q_heat, T0, n0))
share50 = absorb_rate(q50, T0, n0) * tau50
S_short_lived = S_drag * tau_heat / tau_mean
assert q90 < q_heat and tau50 > tau_heat

# Anisotropic valley mass, constant electron relaxation time.
m_l, m_t = 0.92 * me, 0.19 * me
ca, wca = gauss(-1.0, 1.0, 60)
m_dir = 1 / (ca**2 / m_l + (1 - ca**2) / m_t)
gam_dir = absorb_rate(q[:, None], T0, n0, m=m_dir[None, :])
radial = (w * q**2 / (2 * pi**2) * mode_heat(q, T0) * tau) @ gam_dir / (e * n0)
S_l = -np.sum(wca * radial * ca**2) / 2
S_t = -np.sum(wca * radial * (1 - ca**2) / 2) / 2
S_aniso = (S_l / m_l + 2 * S_t / m_t) / (1 / m_l + 2 / m_t)

# TA phonons: squared couplings averaged over directions, equal lattice rates.
Xi_d, Xi_u, v_TA = 1.0, 9.0, 5400.0
ratio_TA = (np.sum(wca * Xi_u**2 * ca**2 * (1 - ca**2))
            / np.sum(wca * (Xi_d + Xi_u * ca**2)**2))
S_TA = drag(T0, n0, v=v_TA, xi=Xi * np.sqrt(ratio_TA))

temps = np.arange(10.0, 161.0)
curve = np.array([drag(T, carriers(T)) for T in temps])
top = np.argmin(curve)
assert 0 < top < len(temps) - 1

print(f"mass {mass/me:.2f} m_e; LA speed {speed:.0f} m/s; Xi {Xi/e:.1f} eV")
print(f"density {rho:.0f} kg/m3; wafer thickness {L_wafer*1e3:.1f} mm")
print(f"lattice rate {rate_ref:.1e} 1/s at q = {q_ref*1e-9:.1f} 1/nm, {T_ref:.0f} K")
print(f"donors {N_donor*1e-6:.1e} cm^-3; binding {E_donor/e*1e3:.0f} meV")
print(f"temperature {T0:.0f} K; kT {kT/e*1e3:.2f} meV")
print(f"free electrons {n0*1e-6:.3e} cm^-3; ionized fraction {n0/N_donor:.3f}")
print(f"band density N_c {band_density(T0)*1e-6:.3e} cm^-3")
print(f"degeneracy n/N_c {n0/band_density(T0):.2e}")
print(f"thermal electron wavenumber {k_th*1e-9:.3f} 1/nm")
print(f"half of drag from q below {q50*1e-9:.3f} 1/nm")
print(f"90% of drag from q below {q90*1e-9:.3f} 1/nm")
print(f"wavelength at half-drag q {2*pi/q50*1e9:.2f} nm")
print(f"phonon energy at half-drag q {hbar*speed*q50/e*1e3:.2f} meV")
print(f"LA heat-capacity share of q below 90% mark {heat_share*100:.2f} %")
print(f"q of largest LA heat capacity {q_heat*1e-9:.2f} 1/nm")
print(f"lifetime at half-drag q {tau50*1e9:.2f} ns; path {speed*tau50*1e6:.1f} um")
print(f"lifetime at largest-heat q {tau_heat*1e9:.4f} ns")
print(f"momentum share to electrons at half-drag q {share50*100:.2f} %")
print(f"mean drag lifetime {tau_mean*1e9:.2f} ns")
print(f"drifting-Maxwellian mobility mu_ep {mu_ep*1e4:.0f} cm2/Vs")
print(f"S drag {S_drag*1e3:.3f} mV/K")
print(f"S diffusion {S_diff*1e3:.3f} mV/K")
print(f"S total {(S_drag+S_diff)*1e3:.3f} mV/K")
print(f"S drag if all had largest-heat lifetime {S_short_lived*1e3:.4f} mV/K")
print(f"kinetic check, constant electron rate: drag {S_const*1e3:.3f} mV/K")
print(f"LA-limited electrons: drag {S_LA*1e3:.3f}, diff {S_diff_LA*1e3:.3f} mV/K")
print(f"same drag from Peltier heat flow {S_peltier*1e3:.3f} mV/K")
print(f"LA-limited mobility {mu_LA*1e4:.0f} cm2/Vs")
print(f"LA + ionized donors: drag {S_imp*1e3:.3f}, diff {S_diff_imp*1e3:.3f} mV/K")
print(f"LA + ionized donors: mobility {mu_imp*1e4:.0f} cm2/Vs")
print(f"anisotropic mass 0.92/0.19 m_e: drag {S_aniso*1e3:.3f} mV/K")
print(f"TA/LA squared coupling {ratio_TA:.3f}; TA drag {S_TA*1e3:.3f} mV/K")
print(f"screening length {debye*1e9:.1f} nm; times half-drag q {debye*q50:.1f}")
for T in (20.0, 40.0, 80.0, 160.0):
    print(f"T {T:.0f} K: S drag {drag(T, carriers(T))*1e3:.3f} mV/K")
print(f"drag peak {curve[top]*1e3:.2f} mV/K at {temps[top]:.0f} K")
for dens in (1e14, 1e15, 1e16, 1e17):
    print(f"n {dens:.0e} cm^-3, 80 K: S drag {drag(T0, dens*1e6)*1e3:.3f} mV/K")
for L in (1e-4, 1e-5, 1e-6, 1e-7):
    print(f"layer {L*1e6:.1f} um, 80 K: S drag {drag(T0, n0, L)*1e3:.4f} mV/K")
print("every check passed")
```

Running it gives:

```
mass 0.32 m_e; LA speed 9000 m/s; Xi 9.0 eV
density 2330 kg/m3; wafer thickness 0.5 mm
lattice rate 2.0e+08 1/s at q = 0.5 1/nm, 80 K
donors 1.0e+15 cm^-3; binding 45 meV
temperature 80 K; kT 6.89 meV
free electrons 7.789e+14 cm^-3; ionized fraction 0.779
band density N_c 3.753e+18 cm^-3
degeneracy n/N_c 2.08e-04
thermal electron wavenumber 0.241 1/nm
half of drag from q below 0.443 1/nm
90% of drag from q below 0.756 1/nm
wavelength at half-drag q 14.19 nm
phonon energy at half-drag q 2.62 meV
LA heat-capacity share of q below 90% mark 0.35 %
q of largest LA heat capacity 4.46 1/nm
lifetime at half-drag q 5.64 ns; path 50.8 um
lifetime at largest-heat q 0.0626 ns
momentum share to electrons at half-drag q 1.37 %
mean drag lifetime 4.28 ns
drifting-Maxwellian mobility mu_ep 16167 cm2/Vs
S drag -2.681 mV/K
S diffusion -0.946 mV/K
S total -3.627 mV/K
S drag if all had largest-heat lifetime -0.0392 mV/K
kinetic check, constant electron rate: drag -2.681 mV/K
LA-limited electrons: drag -2.908, diff -0.902 mV/K
same drag from Peltier heat flow -2.908 mV/K
LA-limited mobility 18359 cm2/Vs
LA + ionized donors: drag -2.671, diff -0.940 mV/K
LA + ionized donors: mobility 12149 cm2/Vs
anisotropic mass 0.92/0.19 m_e: drag -2.023 mV/K
TA/LA squared coupling 0.466; TA drag -1.359 mV/K
screening length 75.6 nm; times half-drag q 33.5
T 20 K: S drag -15.032 mV/K
T 40 K: S drag -11.990 mV/K
T 80 K: S drag -2.681 mV/K
T 160 K: S drag -0.295 mV/K
drag peak -15.64 mV/K at 25 K
n 1e+14 cm^-3, 80 K: S drag -2.721 mV/K
n 1e+15 cm^-3, 80 K: S drag -2.668 mV/K
n 1e+16 cm^-3, 80 K: S drag -2.273 mV/K
n 1e+17 cm^-3, 80 K: S drag -1.165 mV/K
layer 100.0 um, 80 K: S drag -1.8324 mV/K
layer 10.0 um, 80 K: S drag -0.5111 mV/K
layer 1.0 um, 80 K: S drag -0.0669 mV/K
layer 0.1 um, 80 K: S drag -0.0069 mV/K
every check passed
```
